**Brandt-Kitagawa screening length, tested on a phosphorus ion**

For an ion with nuclear charge Z and N bound electrons, the program tests the screening length L = 0.480 N^(2/3)/(Z − N/7) in atomic units. The electron repulsion carries a weight w = 4/7, fixed by zero chemical potential of the neutral atom. The program asserts that the kinetic, attractive and repulsive energies integrated from the density agree with their closed forms, and that numerical minimization reproduces the length and energy for four ions and one neutral atom. A root search on the numerical chemical potential returns w = 0.57143 for both Z = 15 and Z = 33. With full repulsion, the most bound phosphorus system would have 8.571 electrons instead of 15. For P³⁺ the model length is 0.100 Å, while two moments of a Hartree-Fock density give 0.1205 Å and 0.1658 Å. For a point charge of 3 in a uniform gas with silicon's valence density, long-wave screening applied at all wave numbers gives a rough polarization energy of −135 eV. This is of the same order as the model's 101 eV for removing three electrons.

## Numerical check

```python
"""Brandt-Kitagawa screening length of an ion, tested from its density.

Result under test (atomic units): for nuclear charge Z and N electrons with
density N exp(-r/L)/(4 pi L^2 r), Thomas-Fermi kinetic energy, nuclear
attraction and electron repulsion multiplied by a weight w, the condition
that the minimized energy be stationary in N at N = Z gives w = 4/7 and
L = C N^(2/3)/(Z - N/7), C = (3/5)^(7/3) (3 pi/4)^(2/3) Gamma(4/3) = 0.480.
The example is a phosphorus ion; Hartree-Fock and a uniform electron gas
measure what the model leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma
from pyscf import gto, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
FERMI_KINETIC = 0.3 * (3 * np.pi**2) ** (2 / 3)
C = (3 / 5) ** (7 / 3) * (3 * np.pi / 4) ** (2 / 3) * gamma(4 / 3)
WEIGHT = 4 / 7

log_r = np.linspace(np.log(1e-8), np.log(60.0), 8001)
r = np.exp(log_r)
step = log_r[1] - log_r[0]


def radial_integral(values):
    """Integral over r on the logarithmic grid."""
    return trapezoid(values * r, dx=step)


def enclosed_charge(N, L):
    density = N * np.exp(-r / L) / (4 * np.pi * L**2 * r)
    return cumulative_trapezoid(4 * np.pi * r**3 * density, dx=step, initial=0)


def energy_terms(N, L):
    """Kinetic energy, sum of 1/r, and full repulsion from the density."""
    density = N * np.exp(-r / L) / (4 * np.pi * L**2 * r)
    kinetic = FERMI_KINETIC * radial_integral(4 * np.pi * r**2 * density ** (5 / 3))
    inverse_r = radial_integral(4 * np.pi * r * density)
    charge = enclosed_charge(N, L)
    # field energy on the grid plus the field of the whole charge beyond it
    repulsion = 0.5 * radial_integral(charge**2 / r**2) + 0.5 * N**2 / r[-1]
    return kinetic, inverse_r, repulsion


def numerical_minimum(Z, N, weight):
    """Length and energy found by minimizing the integrated energy."""
    def energy(L):
        kinetic, inverse_r, repulsion = energy_terms(N, L)
        return kinetic - Z * inverse_r + weight * repulsion
    found = minimize_scalar(energy, bounds=(0.01, 3.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun


def screening_length(Z, N, weight=WEIGHT):
    return C * N ** (2 / 3) / (Z - weight * N / 4)


def minimum_energy(Z, N, weight=WEIGHT):
    return -N ** (1 / 3) * (Z - weight * N / 4) ** 2 / (2 * C)


# Energy terms at a length that is not the minimizing one
N_test, L_test = 12.0, 0.3
kinetic, inverse_r, repulsion = energy_terms(N_test, L_test)
assert abs(enclosed_charge(N_test, L_test)[-1] / N_test - 1) < 1e-5
assert abs(kinetic / (C * N_test ** (5 / 3) / (2 * L_test**2)) - 1) < 1e-5
assert abs(inverse_r / (N_test / L_test) - 1) < 1e-5
assert abs(repulsion / (N_test**2 / (4 * L_test)) - 1) < 1e-5

# Length, minimum energy and virial relation for several ions
largest_length_error = 0.0
for Z_ion, N_ion in [(15, 15), (15, 12), (15, 5), (5, 3), (33, 20)]:
    L_found, E_found = numerical_minimum(Z_ion, N_ion, WEIGHT)
    error = abs(L_found / screening_length(Z_ion, N_ion) - 1)
    largest_length_error = max(largest_length_error, error)
    assert error < 2e-5
    assert abs(E_found / minimum_energy(Z_ion, N_ion) - 1) < 2e-5
    assert abs(energy_terms(N_ion, L_found)[0] / -E_found - 1) < 5e-5
assert round(C, 2) == 0.48


# Weight found from zero numerical chemical potential of the neutral atom
def neutral_chemical_potential(weight, Z):
    upper = numerical_minimum(Z, 1.005 * Z, weight)[1]
    lower = numerical_minimum(Z, 0.995 * Z, weight)[1]
    return (upper - lower) / (0.01 * Z)


weights_found = [brentq(neutral_chemical_potential, 0.3, 1.0, args=(Z_atom,),
                        xtol=1e-8) for Z_atom in (15, 33)]
assert max(abs(w - WEIGHT) for w in weights_found) < 1e-4


# Most bound electron number with the fitted and with the full repulsion
def most_bound_number(Z, weight):
    return minimize_scalar(lambda N: numerical_minimum(Z, N, weight)[1],
                           bounds=(0.05 * Z, 2 * Z), method="bounded",
                           options={"xatol": 1e-5}).x


Z, N = 15, 12
charge_state = Z - N
N_best_fitted = most_bound_number(Z, WEIGHT)
N_best_full = most_bound_number(Z, 1.0)
assert abs(N_best_fitted / Z - 1) < 1e-3
assert abs(N_best_full / (4 * Z / 7) - 1) < 1e-3

# Phosphorus example in the model
L = screening_length(Z, N)
kinetic, inverse_r, repulsion = energy_terms(N, L)
model_energy = minimum_energy(Z, N)
model_removal = model_energy - minimum_energy(Z, Z)
x90 = brentq(lambda x: 1 - (1 + x) * np.exp(-x) - 0.9, 0.1, 20)
radius90 = x90 * L
assert abs(np.interp(radius90, r, enclosed_charge(N, L)) / N - 0.9) < 1e-5
ion_energy_eV = 1.0e6
ion_mass_u = 30.974
speed = np.sqrt(2 * ion_energy_eV * const.e / (ion_mass_u * const.atomic_mass))
speed_au = speed / (const.fine_structure * const.c)
bohr_charge = Z ** (1 / 3) * speed_au


def hartree_fock(basis_name, charge, spin):
    """Free phosphorus atom or ion in uncontracted s and p functions."""
    shells = gto.basis.load(basis_name, "P")
    primitives = sorted({(shell[0], row[0]) for shell in shells
                         if shell[0] <= 1 for row in shell[1:]})
    basis = [[l, [exponent, 1.0]] for l, exponent in primitives]
    mol = gto.M(atom="P 0 0 0", basis={"P": basis}, charge=charge,
                spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    energy = mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    total = dm[0] + dm[1]
    exchange_matrices = np.asarray(mf.get_jk(mol, dm)[1])
    exchange = -0.5 * np.einsum("sij,sji->", exchange_matrices, dm)
    inverse = np.einsum("ij,ji->", mol.intor("int1e_rinv"), total)
    # closed or half-filled shells: one direction gives the whole density
    points = np.outer(r, np.ones(3) / np.sqrt(3))
    orbitals = mol.eval_gto("GTOval_sph", points)
    density = np.einsum("pi,pi->p", orbitals @ total, orbitals)
    count = radial_integral(4 * np.pi * r**2 * density)
    assert abs(count - mol.nelectron) < 1e-4
    assert abs(radial_integral(4 * np.pi * r * density) / inverse - 1) < 1e-5
    sum_r = radial_integral(4 * np.pi * r**3 * density)
    return {"energy": energy, "exchange": exchange,
            "L_inverse": mol.nelectron / inverse,
            "L_mean": sum_r / (2 * mol.nelectron)}


ion_small = hartree_fock("cc-pvqz", charge_state, 0)
ion = hartree_fock("cc-pv5z", charge_state, 0)
atom_small = hartree_fock("cc-pvqz", 0, 3)
atom = hartree_fock("cc-pv5z", 0, 3)
hf_removal = ion["energy"] - atom["energy"]
removal_shift = hf_removal - (ion_small["energy"] - atom_small["energy"])
energy_shift = ion["energy"] - ion_small["energy"]
length_shift = max(abs(ion[k] - ion_small[k]) for k in ("L_inverse", "L_mean"))
assert abs(energy_shift) * HARTREE_EV < 0.5
assert abs(removal_shift) * HARTREE_EV < 0.1
assert length_shift < 1e-3
# the same moments of the trial density must both return its own length
trial = N * np.exp(-r / L) / (4 * np.pi * L**2 * r)
assert abs(radial_integral(4 * np.pi * r**3 * trial) / (2 * N * L) - 1) < 1e-5
assert L < min(ion["L_inverse"], ion["L_mean"])
removed_repulsion = (1 - WEIGHT) * repulsion
assert removed_repulsion > abs(ion["exchange"])

# Silicon valence electrons as a uniform gas with static linear screening
lattice_angstrom = 5.431
host_density = 32 / (lattice_angstrom / BOHR_ANGSTROM) ** 3
fermi_k = (3 * np.pi**2 * host_density) ** (1 / 3)
screening_k = np.sqrt(4 * fermi_k / np.pi)


def gas_density(mu):
    return (2 * mu) ** 1.5 / (3 * np.pi**2)


mu = fermi_k**2 / 2
compressibility = (gas_density(mu + 1e-4) - gas_density(mu - 1e-4)) / 2e-4
assert abs(4 * np.pi * compressibility / screening_k**2 - 1) < 1e-6
polarization = -charge_state**2 * screening_k / 2
wave_integral = quad(lambda k: screening_k**2 / (k**2 + screening_k**2),
                     0, np.inf)[0]
assert abs(-charge_state**2 / np.pi * wave_integral / polarization - 1) < 1e-7
host_inside = host_density * 4 * np.pi / 3 * radius90**3


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Length coefficient C", C, "(atomic units)", 5)
show("Weight 4/7", WEIGHT, "(no unit)", 5)
show("Weight from root search, Z=15", weights_found[0], "(no unit)", 5)
show("Weight from root search, Z=33", weights_found[1], "(no unit)", 5)
print(f"Largest relative length error: {largest_length_error:.1e} (no unit)")
show("Most bound N, Z=15, weight 4/7", N_best_fitted, "electrons", 3)
show("Most bound N, Z=15, weight 1", N_best_full, "electrons", 3)
print(f"Example: phosphorus Z={Z}, N={N} electrons, charge {charge_state}+ e")
show("Implant energy", ion_energy_eV, "eV", 0)
show("Ion mass", ion_mass_u, "u", 3)
show("Ion speed", speed_au, "Bohr velocities", 3)
show("Rough Bohr-rule charge", bohr_charge, "e", 2)
show("Effective charge Z-N/7", Z - N / 7, "e", 4)
show("Screening length", L, "bohr", 4)
show("Screening length", L * BOHR_ANGSTROM, "angstrom", 4)
show("Length with weight 1", screening_length(Z, N, 1) * BOHR_ANGSTROM, "angstrom")
show("Model radius holding 90% of electrons", radius90 * BOHR_ANGSTROM, "angstrom", 3)
show("90% radius over screening length", x90, "(no unit)", 3)
for electrons in (15, 9, 5):
    show(f"Screening length for N={electrons}",
         screening_length(Z, electrons) * BOHR_ANGSTROM, "angstrom")
show("Model kinetic energy", kinetic * HARTREE_EV, "eV", 0)
show("Model nuclear attraction", -Z * inverse_r * HARTREE_EV, "eV", 0)
show("Model weighted repulsion", WEIGHT * repulsion * HARTREE_EV, "eV", 0)
show("Model total energy", model_energy * HARTREE_EV, "eV", 0)
show("Hartree-Fock total energy", ion["energy"] * HARTREE_EV, "eV", 0)
show("Model/Hartree-Fock energy ratio", model_energy / ion["energy"], "(no unit)", 3)
show("Basis shift of ion energy", energy_shift * HARTREE_EV, "eV", 4)
show("Model removal of 3 electrons", model_removal * HARTREE_EV, "eV", 1)
show("Hartree-Fock removal of 3 electrons", hf_removal * HARTREE_EV, "eV", 1)
show("Basis shift of removal energy", removal_shift * HARTREE_EV, "eV", 4)
show("HF length from 1/r", ion["L_inverse"] * BOHR_ANGSTROM, "angstrom")
show("HF length from mean r", ion["L_mean"] * BOHR_ANGSTROM, "angstrom")
show("Largest basis shift of HF lengths", length_shift * BOHR_ANGSTROM, "angstrom", 6)
show("Repulsion removed by weight", removed_repulsion * HARTREE_EV, "eV", 0)
show("Hartree-Fock exchange energy", ion["exchange"] * HARTREE_EV, "eV", 0)
show("Silicon lattice constant", lattice_angstrom, "angstrom", 3)
show("Host Fermi velocity", fermi_k, "Bohr velocities", 3)
show("Host screening length", BOHR_ANGSTROM / screening_k, "angstrom", 3)
show("Undisturbed host electrons inside model 90% radius", host_inside, "electrons", 3)
show("Host polarization energy, rough", polarization * HARTREE_EV, "eV", 0)
print("success")
```

It prints:

```
Length coefficient C: 0.48010 (atomic units)
Weight 4/7: 0.57143 (no unit)
Weight from root search, Z=15: 0.57143 (no unit)
Weight from root search, Z=33: 0.57143 (no unit)
Largest relative length error: 2.2e-07 (no unit)
Most bound N, Z=15, weight 4/7: 15.000 electrons
Most bound N, Z=15, weight 1: 8.571 electrons
Example: phosphorus Z=15, N=12 electrons, charge 3+ e
Implant energy: 1000000 eV
Ion mass: 30.974 u
Ion speed: 1.141 Bohr velocities
Rough Bohr-rule charge: 2.81 e
Effective charge Z-N/7: 13.2857 e
Screening length: 0.1894 bohr
Screening length: 0.1002 angstrom
Length with weight 1: 0.1110 angstrom
Model radius holding 90% of electrons: 0.390 angstrom
90% radius over screening length: 3.890 (no unit)
Screening length for N=15: 0.1202 angstrom
Screening length for N=9: 0.0802 angstrom
Screening length for N=5: 0.0520 angstrom
Model kinetic energy: 11452 eV
Model nuclear attraction: -25859 eV
Model weighted repulsion: 2955 eV
Model total energy: -11452 eV
Hartree-Fock total energy: -9213 eV
Model/Hartree-Fock energy ratio: 1.243 (no unit)
Basis shift of ion energy: -0.0081 eV
Model removal of 3 electrons: 101.2 eV
Hartree-Fock removal of 3 electrons: 58.7 eV
Basis shift of removal energy: 0.0014 eV
HF length from 1/r: 0.1205 angstrom
HF length from mean r: 0.1658 angstrom
Largest basis shift of HF lengths: 0.000002 angstrom
Repulsion removed by weight: 2217 eV
Hartree-Fock exchange energy: -589 eV
Silicon lattice constant: 5.431 angstrom
Host Fermi velocity: 0.957 Bohr velocities
Host screening length: 0.479 angstrom
Undisturbed host electrons inside model 90% radius: 0.050 electrons
Host polarization energy, rough: -135 eV
success
```
